# Electron density at which GaAs begins to fill its L valleys

## Two electrons in a cube

Put two electrons of opposite spin into a cube of side $b$ with impenetrable walls. In the lowest state the wave has half a wavelength along each edge, so each of its three wavevector components is $\pi/b$. For an effective mass $m$, each electron has the energy

$$E_{\rm cube}=\frac{\hbar^2}{2m}\,\frac{3\pi^2}{b^2}.$$

Now fill space with such cubes. The density is $2/b^3$, and a higher density requires smaller cubes and a higher energy.

This is already enough for an estimate in GaAs. Its lowest conduction-band minimum, Gamma, lies at the centre of the Brillouin zone. Take a Gamma mass $m=0.067\,m_0$, where $m_0$ is the free-electron mass, and place the next minima, the L valleys, $\Delta=0.29$ eV higher. When does the energy of confinement reach $\Delta$? Define

$$k_F=\frac{\sqrt{2m\Delta}}{\hbar}.$$

With $\hbar^2/(2m_0)=0.0381$ eV nm$^2$,

$$k_F=\sqrt{\frac{0.067\times0.29}{0.0381}}\ \text{nm}^{-1}=0.714\ \text{nm}^{-1}.$$

Setting $E_{\rm cube}=\Delta$ gives $3\pi^2/b^2=k_F^2$, hence $b=\sqrt3\,\pi/k_F=7.6$ nm. The density is $2/b^3=4.5\times10^{-3}$ nm$^{-3}$. Since 1 nm$^{-3}$ is $10^{21}$ cm$^{-3}$, this is $4.5\times10^{18}$ cm$^{-3}$.

The walls are artificial. Real conduction electrons extend through the crystal, and the exclusion principle, not a wall, forces them to higher energy. The next derivation keeps the mass and removes the walls.

## Filling the Gamma valley

Measure energy from the Gamma minimum and assume an isotropic parabolic band,

$$E(k)=\frac{\hbar^2k^2}{2m}.$$

The electrons are independent, the compensating positive charge is uniform, and the temperature is zero. States are then filled in order of energy up to the Fermi level. As long as this level lies below $\Delta$, every L state is empty. The number and masses of the L valleys therefore do not affect the density at which filling reaches them.

In a periodic box of side $L_b$, each wavevector component is a multiple of $2\pi/L_b$. One allowed wavevector occupies a volume $(2\pi/L_b)^3$ in $k$ space and holds two spin states. For a large box, the number of electrons in a sphere of radius $k_F$ is

$$N=2\,\frac{4\pi k_F^3/3}{(2\pi/L_b)^3}
=\frac{8\pi k_F^3}{3}\,\frac{L_b^3}{8\pi^3}
=\frac{k_F^3L_b^3}{3\pi^2}.$$

Dividing by $L_b^3$ and inserting $k_F$ gives the threshold density

$$n_*=\frac{k_F^3}{3\pi^2}=\frac{1}{3\pi^2}\left(\frac{2m\Delta}{\hbar^2}\right)^{3/2}.$$

For the GaAs parameters,

$$n_*=\frac{0.714^3}{29.6}\ \text{nm}^{-3}=0.0123\ \text{nm}^{-3}
=1.23\times10^{19}\ \text{cm}^{-3},$$

or $1.23\times10^{25}$ m$^{-3}$. Explicitly counting the states below 0.29 eV in a periodic cube of side 400 nm gives the same density to the printed four digits.

The cube estimate was low by a factor that can now be traced. At the same density $2/b^3$, the extended electrons have

$$k_F^3=3\pi^2\frac{2}{b^3},\qquad k_F^2=\frac{(6\pi^2)^{2/3}}{b^2}=\frac{15.2}{b^2},$$

whereas the cube requires $3\pi^2/b^2=29.6/b^2$. The walls raise the energy by a factor of 1.95 relative to the Fermi energy. Since density varies as energy to the power $3/2$, the density at fixed energy is low by $1.95^{3/2}=2.7$. The cube gives the correct dependence on mass and energy, and the Fermi sphere supplies the coefficient.

## How firm is the coefficient?

The parabolic formula gives $n\propto(mE)^{3/2}$. Differentiating at fixed mass,

$$g(E)=\frac{dn}{dE}=\frac{3n}{2E},\qquad
\frac{\delta n}{n}\simeq\frac32\,\frac{\delta E}{E}.$$

A 10% error in $\Delta$ or in $m$ thus makes an error of about 15% in $n_*$. With the mass fixed, changing $\Delta$ from 0.26 to 0.32 eV moves the threshold from $1.04\times10^{19}$ to $1.43\times10^{19}$ cm$^{-3}$. The third digit of $n_*$ belongs to the arithmetic of the chosen parameters, not to knowledge of GaAs.

### The band is not parabolic

An energy of 0.29 eV is not very small compared with the band gap $E_g=1.42$ eV. A two-band model shows the size of the consequence. Let $\epsilon_0=\hbar^2k^2/(2m_0)$ and $\mu_m=m/m_0$. Put the uncoupled conduction and valence energies at $E_g+\epsilon_0$ and $\epsilon_0$, and let the square of their coupling be

$$B^2=E_g\epsilon_0\left(\frac1{\mu_m}-1\right).$$

This choice reproduces the mass $m$ at the band edge, as the expansion below confirms. Write the upper eigenvalue as $E_g+E$. The determinant condition is

$$(E-\epsilon_0)(E_g+E-\epsilon_0)=B^2.$$

With $y=E-\epsilon_0$, division by $E_g$ gives

$$y=\epsilon_0\left(\frac1{\mu_m}-1\right)-\frac{y^2}{E_g}.$$

To second order in $\epsilon_0$, the $y$ on the right may be replaced by its first-order value. Let $X=\epsilon_0/\mu_m=\hbar^2k^2/(2m)$. Then $\epsilon_0(1/\mu_m-1)=X(1-\mu_m)$. Adding $\epsilon_0=\mu_mX$ back to $y$,

$$E=X-aX^2,\qquad a=\frac{(1-\mu_m)^2}{E_g}.$$

To the same order this can be inverted as

$$X=\frac{\hbar^2k^2}{2m}=E(1+aE).$$

At a given energy $k^2$ is larger by $1+aE$, so the density is larger by the power $3/2$ of that factor. Here $a=0.933^2/1.42=0.613$ eV$^{-1}$, and

$$(1+0.613\times0.29)^{3/2}=1.28.$$

The threshold becomes $1.57\times10^{19}$ cm$^{-3}$. Diagonalizing the two-band matrix without the expansion gives $1.56\times10^{19}$ cm$^{-3}$, so the expansion is adequate for this model. The model still omits other bands, spin-orbit coupling and the dependence on direction.

### Room temperature

At nonzero temperature the L valleys contain electrons before the chemical potential $\mu$ reaches their edge. Two questions must be separated: what density brings $\mu$ to $\Delta$, and how many electrons are in L when the total density is $n_*$? In both, $m$ and $\Delta$ are held fixed.

First count the L valleys. In units of $2\pi/a_0$, where $a_0$ is the lattice constant, the eight L points are $(\pm\frac12,\pm\frac12,\pm\frac12)$. Reciprocal-lattice vectors of a face-centred cubic crystal have integer components that are all even or all odd. Opposite L points differ by a vector such as $(1,1,1)$, which is allowed, so they represent the same state. Other pairs differ by vectors mixing zeros and ones, which are not allowed. There are thus four distinct valleys.

Each valley is an ellipsoid with longitudinal mass $m_l=1.9\,m_0$ and two transverse masses $m_t=0.075\,m_0$. Rescaling each wavevector component by the square root of its mass turns the ellipsoid into a sphere. The volume contains $\sqrt{m_lm_t^2}$, which equals $m_L^{3/2}$ if

$$m_L=(m_lm_t^2)^{1/3}=0.220\,m_0.$$

When $\mu=\Delta$, the energy above the L edge is also the energy above $\mu$. With $x$ this energy divided by $k_BT$, the density in the four valleys is

$$n_L=N_c\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt x\,dx}{e^x+1},\qquad
N_c=4\cdot2\left(\frac{m_Lk_BT}{2\pi\hbar^2}\right)^{3/2}.$$

Expand $1/(e^x+1)=\sum_{j\ge1}(-1)^{j+1}e^{-jx}$ and use $\int_0^\infty\sqrt x\,e^{-jx}dx=\sqrt\pi/(2j^{3/2})$. Then

$$\frac{n_L}{N_c}=\sum_{j=1}^{\infty}\frac{(-1)^{j+1}}{j^{3/2}}
=\left(1-2\cdot2^{-3/2}\right)\zeta(3/2)=0.765.$$

The bracket arises because the alternating sum is the full sum $\zeta(3/2)$ minus twice its even terms. At 300 K, $k_BT=0.0259$ eV and $N_c=1.04\times10^{19}$ cm$^{-3}$, so $n_L=7.9\times10^{18}$ cm$^{-3}$.

The Gamma density hardly changes. Integration by parts writes it as an average of the zero-temperature density $n(E)$ with the weight $-df/dE$, where $f$ is the Fermi function. This weight is centred at $\mu$ and has variance $\pi^2(k_BT)^2/3$. Extending it to negative energies costs an exponentially small error here. The first correction is half the variance times $n''(\Delta)$. Since $n\propto E^{3/2}$, $n''/n=3/(4\Delta^2)$, and therefore

$$\frac{\delta n_\Gamma}{n_*}\simeq\frac12\cdot\frac{\pi^2(k_BT)^2}{3}\cdot\frac{3}{4\Delta^2}
=\frac{\pi^2}{8}\left(\frac{k_BT}{\Delta}\right)^2\simeq1\%.$$

The total density for $\mu=\Delta$ is thus $2.04\times10^{19}$ cm$^{-3}$ with a parabolic Gamma band. With the nonparabolic band it is $2.40\times10^{19}$ cm$^{-3}$. The X valleys, placed at 0.48 eV with a combined density-of-states mass of $0.85\,m_0$, add about $1.3\times10^{16}$ cm$^{-3}$, which is negligible here.

For the second question, fix the total at $n_*$ and keep Gamma parabolic. Solving $n_\Gamma(\mu)+n_L(\mu)=n_*$ gives $\mu=0.252$ eV. This is below the L edge, yet the L valleys hold $2.2\times10^{18}$ cm$^{-3}$, or 18% of the electrons. The share is sensitive to the band shape: the two-band dispersion gives Gamma more states and lowers it to about 9%. The sharp threshold belongs to zero temperature; at 300 K the transfer is gradual.

### Exchange between electrons

Electrons of equal spin avoid one another, which lowers the energy of an electron in the Gamma sea. In the mean-field approximation with an unscreened interaction between carriers, let $C=e^2/(4\pi\varepsilon_0\varepsilon_r)$. For a static relative permittivity $\varepsilon_r=12.9$, $C=0.112$ eV nm. The lowering at the Fermi surface is

$$\Sigma=\frac{1}{(2\pi)^3}\int_{\rm occupied}\frac{4\pi C}{q^2}\,d^3q,$$

where $\mathbf q$ is the wavevector difference between the chosen electron and an occupied state. With the origin at the chosen electron, the occupied sphere touches the origin. Along a direction at angle $\theta$ to the inward normal, the sphere extends from $q=0$ to $2k_F\cos\theta$. The factor $q^2$ in $d^3q$ cancels the denominator, leaving

$$\int\frac{d^3q}{q^2}=2\pi\int_0^1 2k_Fc\,dc=2\pi k_F,\qquad
\Sigma=\frac{4\pi C\cdot2\pi k_F}{8\pi^3}=\frac{Ck_F}{\pi}.$$

This is 0.025 eV. For an electron at the L minimum, the difference from every occupied wavevector is close to $k_L=\sqrt3\,\pi/a_0=9.6$ nm$^{-1}$, with $a_0=0.565$ nm. Even with the vacuum interaction, the corresponding lowering is about 0.001 eV, because $1/k_L^2$ is small.

The Gamma level is therefore lowered relative to L, and more electrons are needed. Neglecting the small L term, the threshold wavevector $k$ satisfies

$$\frac{\hbar^2k^2}{2m}-\frac{Ck}{\pi}=\Delta.$$

With $A=\hbar^2/(2m)=0.569$ eV nm$^2$ and $\beta=C/\pi=0.0355$ eV nm, the positive root is

$$k=\frac{\beta+\sqrt{\beta^2+4A\Delta}}{2A}=0.746\ \text{nm}^{-1}.$$

The density $k^3/(3\pi^2)$ is $1.40\times10^{19}$ cm$^{-3}$, 14% above $n_*$. This is the size of one effect, not a complete many-electron correction: screening by the carriers and correlation, which also acts on an L electron, are absent. Static Thomas-Fermi screening of the interaction alone reduces the increase to about 8%.

### Donors are not a uniform background

If donors supply the electrons, do the electrons stay bound to them? The donor Bohr radius is $a_D=\hbar^2/(mC)=10.2$ nm, so $n_*^{1/3}a_D=2.35$. The rough criterion for metallic behaviour is 0.25. The orbits overlap strongly, which supports the use of band electrons.

The donors' random positions still make the potential uneven. In linear Thomas-Fermi screening, a potential energy $U$ changes the local density by $-gU$. Away from the donor, Poisson's equation becomes $\nabla^2U=4\pi CgU$. Its decaying solution around one donor is

$$U(r)=-C\frac{e^{-r/s}}{r},\qquad s=\frac1{\sqrt{4\pi Cg}}.$$

With $g=3n_*/(2\Delta)=0.0636$ eV$^{-1}$ nm$^{-3}$, $s=3.35$ nm. For independently placed donors of density $n_*$, the variances add:

$$\sigma^2=n_*\int U^2\,d^3r
=4\pi n_*C^2\int_0^\infty e^{-2r/s}dr=2\pi n_*sC^2.$$

This gives $\sigma=0.057$ eV. A smooth potential shifts Gamma and L together, so it does not change $\Delta$. It changes the distance from the common Fermi level to the local band edges. If the density followed the potential point by point, the $3/2$ rule would turn this spread into about 29% in local density, and some regions would reach the L edge before the average does. This is only a rough guide. The screening length is shorter than the electron wavelength $2\pi/k_F=8.8$ nm, so the electrons smooth out part of the unevenness, and near a donor $U$ is not small enough for linear screening.

## Comparing the estimates

| Assumption | Density ($10^{19}$ cm$^{-3}$) |
|---|---:|
| Pairs in hard-walled cubes | 0.45 |
| Parabolic Gamma, zero temperature | 1.23 |
| With unscreened exchange | 1.40 |
| Nonparabolic Gamma, zero temperature | 1.57 |
| Parabolic Gamma, $\mu=\Delta$ at 300 K | 2.04 |
| Nonparabolic Gamma, $\mu=\Delta$ at 300 K | 2.40 |

The exchange row is parabolic and at zero temperature. Nonparabolicity, exchange and temperature each raise the density needed to bring the chemical potential to the L edge. The tabulated estimates without walls run from 1.2 to $2.4\times10^{19}$ cm$^{-3}$. The upper figure is not a bound, since no row combines exchange with the other effects. With the two-band dispersion, unscreened exchange gives about $1.8\times10^{19}$ cm$^{-3}$ at zero temperature and, taken as a rigid shift of the bands, roughly 2.5 to $2.7\times10^{19}$ cm$^{-3}$ at 300 K. "Of order $10^{19}$ cm$^{-3}$" is therefore a sound statement, while "$1.23\times10^{19}$" is the result of one idealized model.

## Real material and thin channels

The parameters used here are rough, typical values for GaAs and do not all belong to one temperature. The gap and the valley separations are near their 300 K values, while $0.067\,m_0$ is the low-temperature Gamma mass. At room temperature the mass is nearer $0.063\,m_0$, which lowers the parabolic threshold to $1.12\times10^{19}$ cm$^{-3}$. Using one set at both temperatures is part of the idealization. A density of $10^{19}$ cm$^{-3}$ is very heavy n-type doping for this material, near the rough upper range that ordinary donor doping can supply. Doped channels commonly lie nearer $10^{17}$ to $10^{18}$ cm$^{-3}$. In such a channel near equilibrium, the Fermi level is well below L. This does not exclude L electrons under a strong electric field, because the field can heat the carriers without raising their density.

A thin channel breaks another assumption: the electrons no longer fill a three-dimensional sphere. Consider a hard-walled well of width $w$, grown along a cube axis, with one occupied Gamma subband. A filled disk in two dimensions gives the sheet density

$$n_s=\frac{2\,\pi k^2}{(2\pi)^2}=\frac{k^2}{2\pi}=\frac{m\Delta_s}{\pi\hbar^2},$$

where $\Delta_s$ is the separation between the lowest L and Gamma subbands. Confinement raises each by $\hbar^2\pi^2/(2m_zw^2)$. For L, the growth axis has squared direction cosine $1/3$ with the long axis of the ellipsoid, so

$$\frac{m_0}{m_z}=\frac13\cdot\frac1{1.9}+\frac23\cdot\frac1{0.075}=9.06.$$

For Gamma the same quantity is $1/0.067=14.9$. Gamma rises more, and

$$\Delta_s=\Delta-\frac{0.0381\,\pi^2(14.9-9.06)}{w^2}
=0.29\ \text{eV}-\frac{2.2\ \text{eV nm}^2}{w^2}.$$

The second Gamma subband lies $3\hbar^2\pi^2/(2mw^2)=16.8\ \text{eV nm}^2/w^2$ above the first. It stays empty up to the L threshold if this exceeds $\Delta_s$, which requires $w<8.1$ nm. At that width $\Delta_s=0.256$ eV and $n_s=7.2\times10^{12}$ cm$^{-2}$. With parabolic bands, a somewhat narrower well has a smaller $\Delta_s$ and reaches L at a lower sheet density: $6.9\times10^{12}$ cm$^{-2}$ at 7 nm and $5.7\times10^{12}$ cm$^{-2}$ at 5 nm. The shape of the Gamma band changes these figures markedly. With the two-band dispersion for Gamma, and L kept parabolic, the one-subband limit falls to about 7.2 nm and the two densities become $9.0$ and $8.7\times10^{12}$ cm$^{-2}$, so most of the dependence on width disappears. Below about 4 nm this model no longer applies as it stands, because X valleys with a heavy mass along the growth axis then lie below L. These figures assume parabolic bands, impenetrable walls and a flat well bottom, without the bending caused by the electrons' own charge. The walls matter: at 8.1 nm the Fermi level at the L threshold is 0.34 eV above the Gamma edge inside the well, whereas a common AlGaAs barrier with 30% aluminium is only about 0.25 eV high. In such a well electrons would spill into the barrier before reaching L, so the estimate does not apply to it. More aluminium raises the Gamma barrier but does not make hard walls. With typical band offsets the barrier's X edge falls as aluminium is added, the lowest conduction edge of the barrier stays at or below about 0.34 eV, and the barrier for L electrons is only about 0.05 eV near 45% aluminium, so L is confined much less than assumed here. For a thin channel the quantity to estimate is this sheet density, with the subband separation of the actual well, and not the bulk value $n_*$.

The numerical output below gives the bulk inputs and results.

## Computed results

```
Gamma mass: 0.067 m0
L minimum above Gamma: 0.29 eV
hbar^2/(2 m0): 0.03810 eV nm^2
Fermi wavevector at threshold: 0.7141 nm^-1
Threshold density n*: 1.230e+19 cm^-3
Threshold density n*: 1.230e+25 m^-3
n* from counting box states: 1.230e+19 cm^-3
Power of energy from counts: 1.498
Lower trial separation: 0.26 eV
n* at lower separation: 1.044e+19 cm^-3
Upper trial separation: 0.32 eV
n* at upper separation: 1.426e+19 cm^-3
Density of states at n*: 6.362e+19 eV^-1 cm^-3
Band gap: 1.42 eV
Nonparabolicity a: 0.613 eV^-1
n nonparabolic, T=0: 1.572e+19 cm^-3
n two-band matrix, T=0: 1.563e+19 cm^-3
Ratio nonparabolic/parabolic: 1.278
Number of L valleys: 4
L longitudinal mass: 1.9 m0
L transverse mass: 0.075 m0
L mass per valley: 0.2203 m0
Temperature: 300 K
kT: 0.02585 eV
Nc of all L valleys: 1.038e+19 cm^-3
n in L, mu at L edge, 300 K: 7.940e+18 cm^-3
n in Gamma, mu at L edge, 300 K: 1.242e+19 cm^-3
Gamma thermal rise: 0.99 %
Total n, mu at L edge, 300 K: 2.036e+19 cm^-3
Same, nonparabolic Gamma: 2.396e+19 cm^-3
X minimum above Gamma: 0.48 eV
X mass, all valleys: 0.85 m0
n in X, mu at L edge, 300 K: 1.26e+16 cm^-3
mu at total n*, 300 K: 0.2519 eV
n in L at total n*, 300 K: 2.209e+18 cm^-3
Share in L at total n*, 300 K: 18.0 %
Relative permittivity: 12.9
e^2/(4 pi eps0 epsr): 0.1116 eV nm
Exchange lowering at kF: 0.0254 eV
n with unscreened exchange: 1.402e+19 cm^-3
Ratio with exchange: 1.14
Lattice constant: 0.565 nm
L-point wavevector: 9.631 nm^-1
L exchange, vacuum Coulomb: 0.00120 eV
Donor Bohr radius: 10.19 nm
n*^(1/3) times Bohr radius: 2.352
Thomas-Fermi screening length: 3.347 nm
Rms donor potential: 0.0568 eV
Density blur from disorder: 29 %
```
